# Pseudo-Hydrogen Charges for GaAs Slabs from Electron Counting: test program

```python
"""Pseudo-hydrogen charges for GaAs slabs from tetrahedral electron counting.

Result under test: a pseudo-hydrogen of core charge Z (and Z electrons) on
each dangling bond fills all surface bonds of a neutral slab, for every face,
only if Z_Ga = 5/4 on Ga and Z_As = 3/4 on As.
Surplus electrons: S = d_Ga (Z_Ga - 5/4) + d_As (Z_As - 3/4),
with d_Ga, d_As the numbers of dangling bonds per surface cell.
Independent road: slabs built from coordinates, a tight-binding model with
four hybrids per atom, levels below the gap counted in the spectrum, and the
potential across polar slabs from the computed density and Gauss's law.
Lengths are in units of the cubic lattice constant, energies in eV.
"""
import numpy as np
from scipy.constants import e as q_e, epsilon_0

BOND = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4.0
VALENCE = {"Ga": 3, "As": 5}
V_BOND = 4.0      # coupling of two hybrids that form a bond
V_SITE = 0.5      # coupling of two hybrids on one atom
E_SPLIT = 1.0     # hybrid energy: +E_SPLIT on Ga, -E_SPLIT on As
NK = 8            # k points along each surface reciprocal vector


class Slab:
    def __init__(self, t1, t2, atoms):
        self.t1, self.t2 = np.array(t1, float), np.array(t2, float)
        normal = np.cross(self.t1, self.t2)
        self.area = np.linalg.norm(normal)
        self.normal = normal / self.area
        self.species = [s for s, _ in atoms]
        self.pos = np.array([r for _, r in atoms], float)
        to_cell = np.linalg.inv(np.array([self.t1, self.t2, self.normal]).T)
        self.bonds, self.dangling = [], []
        for i, s in enumerate(self.species):
            sign = 1 if s == "Ga" else -1
            for b in range(4):
                found = False
                for j, other in enumerate(self.species):
                    if other == s:
                        continue
                    c = to_cell @ (self.pos[i] + sign * BOND[b] - self.pos[j])
                    if np.allclose(c, np.round(c), atol=1e-8) and abs(c[2]) < 1e-8:
                        found = True
                        if s == "Ga":
                            self.bonds.append((i, j, b, c[0], c[1]))
                if not found:
                    self.dangling.append((i, b, sign))
        self.d = {s: sum(self.species[i] == s for i, _, _ in self.dangling)
                  for s in VALENCE}
        self.valence = sum(VALENCE[s] for s in self.species)

    def hamiltonian(self, k1, k2, split, passivated=True):
        n = 4 * len(self.species)
        h = np.zeros((n + len(self.dangling),) * 2, complex)
        for i, s in enumerate(self.species):
            block = -V_SITE * (np.ones((4, 4)) - np.eye(4))
            block += np.eye(4) * (split if s == "Ga" else -split)
            h[4*i:4*i+4, 4*i:4*i+4] = block
        for i, j, b, m1, m2 in self.bonds:
            t = -V_BOND * np.exp(2j * np.pi * (k1 * m1 + k2 * m2))
            h[4*i+b, 4*j+b] += t
            h[4*j+b, 4*i+b] += np.conj(t)
        for p, (i, b, _) in enumerate(self.dangling):
            h[n+p, 4*i+b] = h[4*i+b, n+p] = -V_BOND  # passivant level at 0 eV
        return h if passivated else h[:n, :n]

    def solve(self, split=E_SPLIT, passivated=True):
        ks = np.arange(NK) / NK
        hs = np.array([self.hamiltonian(a, b, split, passivated)
                       for a in ks for b in ks])
        return np.linalg.eigh(hs)


def find_gap(levels):
    """Widest gap of the whole spectrum and the number of levels below it."""
    flat = np.sort(levels.ravel())
    i = np.argmax(np.diff(flat))
    low, high = flat[i], flat[i + 1]
    below = (levels < 0.5 * (low + high)).sum(axis=1)
    assert np.all(below == below[0])
    return low, high, int(below[0])


STEP = np.array([0, 1, 1]) / 2.0


def slab_001(kind, n):
    ga = range(0, n + 1) if kind == "Ga" else range(1, n + 1)
    arsenic = range(0, n) if kind == "Ga" else range(0, n + 1)
    atoms = [("Ga", k * STEP) for k in ga]
    atoms += [("As", k * STEP + BOND[0]) for k in arsenic]
    return Slab([.5, .5, 0], [.5, -.5, 0], atoms)


def slab_110(n):
    s = np.array([1, 0, 1]) / 2.0
    atoms = [("Ga", k * s) for k in range(n)]
    atoms += [("As", k * s + BOND[1]) for k in range(n)]
    return Slab([0, 0, 1], [.5, -.5, 0], atoms)


def slab_111(n):
    """Ga dangling bond on the top face, As dangling bond on the bottom."""
    atoms = [("Ga", k * STEP) for k in range(n)]
    atoms += [("As", k * STEP + BOND[1]) for k in range(n)]
    return Slab([.5, -.5, 0], [0, .5, -.5], atoms)


# --- electron counting with the number of levels taken from the spectrum ---
slabs = {"(001) Ga both sides": slab_001("Ga", 4),
         "(001) As both sides": slab_001("As", 4),
         "(110)": slab_110(5), "(111)": slab_111(5)}
rows, needed = [], []
print("Model: bond coupling %.1f eV, on-site coupling %.1f eV" % (V_BOND, V_SITE))
print("Model: hybrid energies Ga %+.1f eV, As %+.1f eV" % (E_SPLIT, -E_SPLIT))
for name, slab in slabs.items():
    levels, _ = slab.solve()
    low, high, filled = find_gap(levels)
    assert high - low > 3.0
    assert filled == len(slab.bonds) + len(slab.dangling)
    missing = 2 * filled - slab.valence
    d_ga, d_as = slab.d["Ga"], slab.d["As"]
    rows.append([d_ga, d_as])
    needed.append(missing)
    surplus_h = slab.valence + d_ga + d_as - 2 * filled
    assert abs(surplus_h - (d_ga * (1 - 5/4) + d_as * (1 - 3/4))) < 1e-12
    print("Slab", name, "per surface cell:")
    print("  atoms: Ga %d, As %d; Ga-As bonds %d" % (
        slab.species.count("Ga"), slab.species.count("As"), len(slab.bonds)))
    print("  dangling bonds: Ga %d, As %d" % (d_ga, d_as))
    print("  levels below gap %d; gap %.2f eV" % (filled, high - low))
    print("  valence electrons of Ga and As %d" % slab.valence)
    print("  electrons needed from passivants %d" % missing)
    print("  surplus with ordinary hydrogen %+d electrons" % surplus_h)
    if name.startswith("(001)"):
        bare, _ = slab.solve(passivated=False)
        inside = ((bare > low + 0.3) & (bare < high - 0.3)).sum(axis=1)
        assert np.all(inside == len(slab.dangling))
        print("  levels in gap without passivants %d" % inside[0])

rows, needed = np.array(rows, float), np.array(needed, float)
charges, _, rank_all, _ = np.linalg.lstsq(rows, needed, rcond=None)
assert rank_all == 2 and np.allclose(rows @ charges, needed, atol=1e-10)
assert np.allclose(charges, [5/4, 3/4], atol=1e-10)
rank_mixed = np.linalg.matrix_rank(rows[2:])
assert rank_mixed == 1
sums = needed[2:] / rows[2:, 0]
assert np.allclose(sums, 2.0)
print("Charges solved from all four slabs: Ga %.4f e, As %.4f e" % tuple(charges))
print("Independent conditions: all slabs %d, (110)+(111) only %d" % (
    rank_all, rank_mixed))
print("Sum Z_Ga + Z_As from (110) and (111): %.2f, %.2f" % tuple(sums))


# --- potential across the polar (111) slab from density and Gauss's law ---
def charge_integral(slab, z_ga, split):
    """Top-minus-bottom potential times epsilon_0 * area / e."""
    levels, vectors = slab.solve(split)
    filled = find_gap(levels)[2]
    density = 2 * (abs(vectors[:, :, :filled])**2).sum(axis=2).mean(axis=0)
    n = len(slab.species)
    on_atom = density[:4*n].reshape(n, 4).sum(axis=1)
    q = [VALENCE[s] - on_atom[i] for i, s in enumerate(slab.species)]
    place = list(slab.pos @ slab.normal)
    for p, (i, b, sign) in enumerate(slab.dangling):
        core = z_ga if slab.species[i] == "Ga" else 2 - z_ga
        q.append(core - density[4*n + p])
        place.append((slab.pos[i] + 0.6 * sign * BOND[b]) @ slab.normal)
    order = np.argsort(place)
    q, place = np.array(q)[order], np.array(place)[order]
    assert abs(q.sum()) < 1e-9
    enclosed = np.cumsum(q)[:-1]
    middle = slab.species.count("Ga") // 2
    return -np.sum(enclosed * np.diff(place)), on_atom[middle]


thin, thick = slab_111(6), slab_111(7)
outward = [thick.normal @ (s * BOND[b]) for i, b, s in thick.dangling
           if thick.species[i] == "Ga"]
assert len(outward) == 1 and outward[0] > 0     # Ga face is the top face
spacing = STEP @ thick.normal


def growth(z_ga, split):
    return (charge_integral(thick, z_ga, split)[0]
            - charge_integral(thin, z_ga, split)[0])


for split in (E_SPLIT, 2 * E_SPLIT):
    g0, g1 = growth(0.0, split), growth(1.0, split)
    z_flat = -g0 / (g1 - g0)
    assert abs(z_flat - 5/4) < 1e-5
    assert abs(g1 - (1 - 5/4) * spacing) < 1e-5
    occupation = charge_integral(thick, 1.0, split)[1]
    print("(111), hybrid energies +-%.1f eV:" % split)
    print("  electrons on an inner Ga atom %.3f" % occupation)
    print("  Z_Ga without potential growth %.5f" % z_flat)

lattice = 0.56e-9        # m, rounded value close to that of GaAs
eps_r = 10.0             # round relative permittivity
area = thick.area * lattice**2
step_bare = growth(1.0, E_SPLIT) * lattice * q_e / (epsilon_0 * area)
face_charge = growth(1.0, E_SPLIT) / spacing
print("Lattice constant %.2f nm, relative permittivity %.0f" % (
    lattice * 1e9, eps_r))
print("(111) cell area %.4f nm^2, bilayer spacing %.4f nm" % (
    area * 1e18, spacing * lattice * 1e9))
print("Ordinary H on (111): Ga-face charge %.4f e per cell" % face_charge)
print("Potential step per bilayer, unscreened %.2f V" % step_bare)
print("Potential step per bilayer, screened %.2f V" % (step_bare / eps_r))
print("tests ok")
```

Output:

```
Model: bond coupling 4.0 eV, on-site coupling 0.5 eV
Model: hybrid energies Ga +1.0 eV, As -1.0 eV
Slab (001) Ga both sides per surface cell:
  atoms: Ga 5, As 4; Ga-As bonds 16
  dangling bonds: Ga 4, As 0
  levels below gap 20; gap 6.01 eV
  valence electrons of Ga and As 35
  electrons needed from passivants 5
  surplus with ordinary hydrogen -1 electrons
  levels in gap without passivants 4
Slab (001) As both sides per surface cell:
  atoms: Ga 4, As 5; Ga-As bonds 16
  dangling bonds: Ga 0, As 4
  levels below gap 20; gap 6.28 eV
  valence electrons of Ga and As 37
  electrons needed from passivants 3
  surplus with ordinary hydrogen +1 electrons
  levels in gap without passivants 4
Slab (110) per surface cell:
  atoms: Ga 5, As 5; Ga-As bonds 18
  dangling bonds: Ga 2, As 2
  levels below gap 22; gap 6.08 eV
  valence electrons of Ga and As 40
  electrons needed from passivants 4
  surplus with ordinary hydrogen +0 electrons
Slab (111) per surface cell:
  atoms: Ga 5, As 5; Ga-As bonds 19
  dangling bonds: Ga 1, As 1
  levels below gap 21; gap 6.03 eV
  valence electrons of Ga and As 40
  electrons needed from passivants 2
  surplus with ordinary hydrogen +0 electrons
Charges solved from all four slabs: Ga 1.2500 e, As 0.7500 e
Independent conditions: all slabs 2, (110)+(111) only 1
Sum Z_Ga + Z_As from (110) and (111): 2.00, 2.00
(111), hybrid energies +-1.0 eV:
  electrons on an inner Ga atom 3.059
  Z_Ga without potential growth 1.25000
(111), hybrid energies +-2.0 eV:
  electrons on an inner Ga atom 2.251
  Z_Ga without potential growth 1.25000
Lattice constant 0.56 nm, relative permittivity 10
(111) cell area 0.1358 nm^2, bilayer spacing 0.3233 nm
Ordinary H on (111): Ga-face charge -0.2500 e per cell
Potential step per bilayer, unscreened -10.77 V
Potential step per bilayer, screened -1.08 V
tests ok
```
